# Stable Defect Charge States from a Lower Convex Hull: a numerical check

```python
"""
Result under test: a defect charge state q with formation energy E[q] (Fermi level
at the valence-band maximum) costs E[q] + q*F at Fermi level F. States strictly above
the lower convex hull of the points (q, E[q]) are never lowest at any F; hull vertices
are each the sole minimum on an open interval of F. The smallest excess cost of any
state over all F equals its height above the hull.
Symbols: q charge, F Fermi level (eV), E energies (eV), g spin degeneracy,
c coefficient of the image-charge correction c*q^2 (eV), kT thermal energy (eV).
"""
import math
import random
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog
from scipy.special import erfc


def lower_hull(E):
    """Vertices in ascending charge, and the number of chord tests made."""
    chain, tests = [], 0
    for new in sorted(E):
        while len(chain) >= 2:
            a, b = chain[-2:]
            tests += 1
            if (E[b] - E[a]) * (new - b) >= (E[new] - E[b]) * (b - a):
                chain.pop()
            else:
                break
        chain.append(new)
    return chain, tests


def chord_height(E, q, a, b):
    """Height of state q above the chord joining states a and b."""
    return E[q] - (E[a] * (b - q) + E[b] * (q - a)) / (b - a)


def hull_height(E, q):
    chain, _ = lower_hull(E)
    if q in chain:
        return 0
    a = max(v for v in chain if v < q)
    b = min(v for v in chain if v > q)
    return chord_height(E, q, a, b)


def level(E, a, b):
    """Fermi level at which charges a and b cost the same."""
    return (E[a] - E[b]) / (b - a)


def allowed_interval(E, q):
    """Fermi levels at which q is lowest, from the pairwise inequalities."""
    low = max((Fraction(E[q] - E[j], j - q) for j in E if j > q), default=-math.inf)
    high = min((Fraction(E[j] - E[q], q - j) for j in E if j < q), default=math.inf)
    return low, high


# --- Hull classification against the definition, in exact arithmetic with ties ---
rng = random.Random(7)
kinds = {"vertex": 0, "edge": 0, "above": 0}
for _ in range(3000):
    charges = rng.sample(range(-5, 6), rng.randint(2, 8))
    E = {q: Fraction(rng.randint(0, 12)) for q in charges}
    chain, tests = lower_hull(E)
    assert tests <= 2 * len(E) - 4
    for q in E:
        low, high = allowed_interval({k: int(v) for k, v in E.items()}, q)
        kind = "vertex" if low < high else "edge" if low == high else "above"
        kinds[kind] += 1
        assert (q in chain) == (kind == "vertex")
        assert (hull_height(E, q) > 0) == (kind == "above")
    # a term linear in charge keeps the vertices and moves every level
    A, delta = rng.randint(-9, 9), rng.randint(-9, 9)
    tilted = {q: E[q] + A + delta * q for q in E}
    assert lower_hull(tilted)[0] == chain
    for a, b in zip(chain, chain[1:]):
        low_b, high_b = allowed_interval({k: int(v) for k, v in tilted.items()}, b)
        assert high_b == level(E, a, b) - delta
assert min(kinds.values()) > 50

# --- Smallest excess cost over all Fermi levels, by linear programming ---
lp_states, lp_error = 0, 0.0
for _ in range(50):
    E = {q: rng.uniform(0, 5) for q in range(-3, 4)}
    for q in E:
        sol = linprog([0, 1], A_ub=[[q - j, -1] for j in E],
                      b_ub=[E[j] - E[q] for j in E], bounds=[(None, None)] * 2)
        assert sol.status == 0
        lp_error = max(lp_error, abs(sol.fun - hull_height(E, q)))
        lp_states += 1
assert lp_error < 1e-6

# --- A state with positive local U that is nevertheless hidden ---
toy = {-2: 0.0, -1: 2.0, 0: 1.9, 1: 2.0, 2: 0.0}
toy_U = toy[1] + toy[-1] - 2 * toy[0]
toy_scan = {min(toy, key=lambda q: toy[q] + q * F) for F in np.linspace(-8, 8, 4001)}
assert toy_U > 0 and 0 not in toy_scan and hull_height(toy, 0) > 0


# --- Image-charge constant of a simple cubic array in a neutralising background ---
def ewald_alpha(eta):
    n = np.array([(i, j, k) for i in range(-5, 6) for j in range(-5, 6)
                  for k in range(-5, 6) if (i, j, k) != (0, 0, 0)])
    R = np.sqrt((n ** 2).sum(axis=1))
    G2 = (2 * np.pi * R) ** 2
    potential = (erfc(eta * R) / R).sum()
    potential += (4 * np.pi / G2 * np.exp(-G2 / (4 * eta ** 2))).sum()
    return -(potential - np.pi / eta ** 2 - 2 * eta / np.sqrt(np.pi))


def direct_alpha(N):
    """Sum over neutral cubes, then shift so the mean potential is zero."""
    x, w = np.polynomial.legendre.leggauss(6)
    X = np.array(np.meshgrid(x / 2, x / 2, x / 2)).reshape(3, -1).T
    W = np.prod(np.array(np.meshgrid(w / 2, w / 2, w / 2)).reshape(3, -1), axis=0)
    u, wu = np.polynomial.legendre.leggauss(30)
    face = (wu[:, None] * wu / np.sqrt(1 + u[:, None] ** 2 + u ** 2)).sum()
    potential = -6 * face / 8                       # six pyramids of the home cube
    for i in range(-N, N + 1):
        for j in range(-N, N + 1):
            for k in range(-N, N + 1):
                if (i, j, k) != (0, 0, 0):
                    d = X + np.array([i, j, k])
                    cube = (W / np.sqrt((d * d).sum(axis=1))).sum()
                    potential += 1 / math.sqrt(i * i + j * j + k * k) - cube
    mean_r2 = (W * (X ** 2).sum(axis=1)).sum()
    return -(potential - 2 * np.pi / 3 * mean_r2)


alpha = ewald_alpha(2.0)
alpha_direct = direct_alpha(8)
assert abs(alpha - ewald_alpha(2.5)) < 1e-10
assert abs(alpha - alpha_direct) < 5e-4             # cube-shaped cutoff of the sum

# --- Worked example: rough regime of an oxygen vacancy in hafnia ---
gap, eps_r, cell = 5.8, 20.0, 10.0                  # eV, none, angstrom
raw = {2: 0.20, 1: 3.65, 0: 6.60, -1: 11.00, -2: 15.30}
g = {2: 1, 1: 2, 0: 1, -1: 2, -2: 1}
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
c_vacuum = alpha * hartree * bohr / (2 * cell)      # eV at unit permittivity
c = c_vacuum / eps_r


def corrected(coefficient):
    return {q: raw[q] + coefficient * q * q for q in raw}


def sequence(E):
    """Stable charges in order of rising Fermi level."""
    return lower_hull(E)[0][::-1]


def visible(E, width):
    """Stable charges whose Fermi interval overlaps the gap."""
    s = sequence(E)
    edges = [-math.inf] + [level(E, a, b) for a, b in zip(s, s[1:])] + [math.inf]
    return [q for q, lo, hi in zip(s, edges, edges[1:]) if lo < width and hi > 0]


def show(s):
    return ", ".join(f"{q:+d}" if q else "0" for q in s)


E = corrected(c)
seq_raw, seq = sequence(raw), sequence(E)
levels = [level(E, a, b) for a, b in zip(seq, seq[1:])]


def scan(energies, width, step=0.0005):
    """Brute-force list of lowest states and their change-over Fermi levels."""
    F = np.arange(0, width, step)
    q = np.array(sorted(energies))
    cost = np.array([energies[k] for k in q])[:, None] + q[:, None] * F
    best = q[cost.argmin(axis=0)]
    change = np.nonzero(np.diff(best))[0]
    return [int(best[0])] + [int(best[i + 1]) for i in change], F[change]


found, crossings = scan(E, gap)
assert found == seq == visible(E, gap)
assert np.max(np.abs(crossings - np.array(levels))) < 0.001
assert scan(raw, gap)[0] == seq_raw
small_gap = 4.0
assert scan(E, small_gap)[0] == visible(E, small_gap)

# a quadratic term lowers the height above any chord by c*(q-a)*(b-q)
for a in raw:
    for b in raw:
        for q in raw:
            if a < q < b:
                drop = chord_height(raw, q, a, b) - chord_height(E, q, a, b)
                assert abs(drop - c * (q - a) * (b - q)) < 1e-12

h_plus = hull_height(E, 1)
depth_minus = -chord_height(E, -1, -2, 0)
eps_low = c_vacuum / hull_height(raw, 1)
eps_high = c_vacuum / hull_height(raw, -1)
assert 1 in sequence(corrected(c_vacuum / (0.99 * eps_low)))
assert sequence(corrected(c_vacuum / (1.01 * eps_low))) == seq
assert sequence(corrected(c_vacuum / (0.99 * eps_high))) == seq
assert -1 not in sequence(corrected(c_vacuum / (1.01 * eps_high)))
reduced = corrected(2 * c / 3)
reduced_width = level(reduced, -1, -2) - level(reduced, 0, -1)

# --- Temperature: populations and free-energy hull ---
kB = const.k / const.e
T = 358.0
kT = kB * T


def peak_fraction(target, centre):
    F = np.linspace(centre - 0.3, centre + 0.3, 6001)
    q = np.array(sorted(E))
    x = np.array([E[k] for k in q])[:, None] + q[:, None] * F
    p = np.array([g[k] for k in q])[:, None] * np.exp(-(x - x.min(axis=0)) / kT)
    return (p / p.sum(axis=0))[list(q).index(target)].max()


r = g[1] * math.exp(-h_plus / kT)
peak_plus = peak_fraction(1, level(E, 2, 0))
peak_minus = peak_fraction(-1, level(E, 0, -2))
assert abs(peak_plus - r / (2 + r)) < 1e-6
r_minus = g[-1] * math.exp(depth_minus / kT)
assert abs(peak_minus - r_minus / (2 + r_minus)) < 1e-6


def free_energies(temperature, extra=None):
    """Spin entropy plus optional extra entropy in units of k per state."""
    extra = extra or {}
    return {q: E[q] - kB * temperature * (math.log(g[q]) + extra.get(q, 0)) for q in E}


assert sequence(free_energies(T)) == seq
T_expose = h_plus / (kB * math.log(2))
assert 1 not in sequence(free_energies(0.99 * T_expose))
assert 1 in sequence(free_energies(1.01 * T_expose))
S_plus = h_plus / kT - math.log(2)
S_minus = depth_minus / kT + math.log(2)
assert 1 not in sequence(free_energies(T, {1: 0.99 * S_plus}))
assert 1 in sequence(free_energies(T, {1: 1.01 * S_plus}))
assert -1 in sequence(free_energies(T, {-1: -0.99 * S_minus}))
assert -1 not in sequence(free_energies(T, {-1: -1.01 * S_minus}))

# --- Kinetics and field: rough estimates outside the equilibrium picture ---
# Thermal emission and direct tunnelling are each taken alone, without lattice
# relaxation or repulsion between the electron and the centre it leaves. Thermally
# assisted tunnelling can be much faster than either, so these are not retention times.
attempt, mass_ratio, field = 1e13, 0.2, 1e8         # 1/s, none, V/m
polarisability = 10.0                               # angstrom^3, assumed difference
shallow = gap - level(E, -1, -2)
deep = gap - level(E, 1, 0)
log_t_shallow = shallow / kT / math.log(10) - math.log10(attempt)
log_t_deep = deep / kT / math.log(10) - math.log10(attempt)
mass = mass_ratio * const.m_e
width = shallow / field
action = quad(lambda s: 2 * width * math.sqrt(2 * mass * const.e * shallow * (1 - s))
              / const.hbar, 0, 1)[0]
action_formula = (4 * math.sqrt(2 * mass) * (const.e * shallow) ** 1.5
                  / (3 * const.hbar * const.e * field))
assert abs(action / action_formula - 1) < 1e-6
log_t_tunnel = action / math.log(10) - math.log10(attempt)
stark = (0.5 * 4 * math.pi * const.epsilon_0 * polarisability * 1e-30
         * field ** 2 / const.e)
log_ten_years = math.log10(10 * const.year)

print(f"Random states: vertex {kinds['vertex']}, edge {kinds['edge']}, above {kinds['above']}")
print(f"Linear programs: {lp_states}, largest height error {lp_error:.1e} eV")
print("Toy energies, charge -2 to +2:", [toy[q] for q in sorted(toy)], "eV")
print(f"Toy neutral state: U = {toy_U:.2f} eV, height above hull {hull_height(toy, 0):.2f} eV")
print(f"Cubic image constant: Ewald {alpha:.5f}, direct sum {alpha_direct:.5f}")
print(f"Gap {gap:.1f} eV, permittivity {eps_r:.0f}, cell edge {cell:.1f} angstrom")
print(f"Correction coefficient c = {c:.4f} eV = {c / hartree:.6f} hartree")
for q in sorted(E, reverse=True):
    print(f"Charge {q:+d}: raw {raw[q]:.3f}, corrected {E[q]:.3f}, "
          f"height above hull {hull_height(E, q):.3f} eV")
print("Stable sequence, uncorrected:", show(seq_raw))
print("Stable sequence, corrected:", show(seq))
print(f"Chord tests used for corrected data: {lower_hull(E)[1]}")
for a, b, value in zip(seq, seq[1:], levels):
    print(f"Level ({a:+d}/{b:+d}): {value:.3f} eV above valence band")
print(f"Hidden-state levels: (+2/+1) {level(E, 2, 1):.3f}, (+1/0) {level(E, 1, 0):.3f} eV")
print(f"Uncorrected heights: +1 {hull_height(raw, 1):.3f}, -1 {hull_height(raw, -1):.3f} eV")
print(f"Fermi window of -1: {levels[-1] - levels[-2]:.3f} eV")
print(f"Depth of -1 below chord of its neighbours: {depth_minus:.3f} eV")
print(f"Sequence holds for permittivity {eps_low:.2f} to {eps_high:.2f}")
print(f"Correction cut by one third: sequence {show(sequence(reduced))}")
print(f"  window of -1 then {reduced_width:.3f} eV")
print(f"Visible with gap {small_gap:.1f} eV: {show(visible(E, small_gap))}")
print(f"Temperature {T:.0f} K, kT = {kT:.4f} eV, kT ln 2 = {kT * math.log(2):.4f} eV")
print(f"Peak fraction of hidden +1: {100 * peak_plus:.2f} percent")
print(f"Peak fraction of stable -1: {100 * peak_minus:.1f} percent")
print(f"Spin entropy alone would expose +1 at {T_expose:.0f} K")
print(f"Extra entropy to expose +1 at {T:.0f} K: {S_plus:.2f} k")
print(f"Entropy deficit to hide -1 at {T:.0f} K: {S_minus:.2f} k")
print(f"Attempt rate {attempt:.0e} 1/s, tunnelling mass {mass_ratio:.1f} m_e")
print(f"Emission depth: -2 to -1 {shallow:.3f} eV, 0 to +1 {deep:.3f} eV")
print(f"log10 thermal time/s: -2 to -1 {log_t_shallow:.1f}, 0 to +1 {log_t_deep:.1f}")
print(f"Field {field / 1e8:.1f} MV/cm: tunnelling exponent {action:.1f}")
print(f"log10 direct tunnelling time/s (no lattice relaxation), -2 to -1: {log_t_tunnel:.1f}")
print(f"log10 of ten years in s: {log_ten_years:.1f}")
print(f"Field polarisation for {polarisability:.0f} angstrom^3: {stark:.1e} eV")

assert seq_raw == [2, 0, -2] and seq == [2, 0, -1, -2]
print("ALL CHECKS PASSED")
```

Printed output:

```
Random states: vertex 8869, edge 189, above 5782
Linear programs: 350, largest height error 8.9e-16 eV
Toy energies, charge -2 to +2: [0.0, 2.0, 1.9, 2.0, 0.0] eV
Toy neutral state: U = 0.20 eV, height above hull 1.90 eV
Cubic image constant: Ewald 2.83730, direct sum 2.83738
Gap 5.8 eV, permittivity 20, cell edge 10.0 angstrom
Correction coefficient c = 0.1021 eV = 0.003754 hartree
Charge +2: raw 0.200, corrected 0.609, height above hull 0.000 eV
Charge +1: raw 3.650, corrected 3.752, height above hull 0.148 eV
Charge +0: raw 6.600, corrected 6.600, height above hull 0.000 eV
Charge -1: raw 11.000, corrected 11.102, height above hull 0.000 eV
Charge -2: raw 15.300, corrected 15.709, height above hull 0.000 eV
Stable sequence, uncorrected: +2, 0, -2
Stable sequence, corrected: +2, 0, -1, -2
Chord tests used for corrected data: 4
Level (+2/+0): 2.996 eV above valence band
Level (+0/-1): 4.502 eV above valence band
Level (-1/-2): 4.606 eV above valence band
Hidden-state levels: (+2/+1) 3.144, (+1/0) 2.848 eV
Uncorrected heights: +1 0.250, -1 0.050 eV
Fermi window of -1: 0.104 eV
Depth of -1 below chord of its neighbours: 0.052 eV
Sequence holds for permittivity 8.17 to 40.86
Correction cut by one third: sequence +2, 0, -1, -2
  window of -1 then 0.036 eV
Visible with gap 4.0 eV: +2, 0
Temperature 358 K, kT = 0.0309 eV, kT ln 2 = 0.0214 eV
Peak fraction of hidden +1: 0.82 percent
Peak fraction of stable -1: 84.4 percent
Spin entropy alone would expose +1 at 2475 K
Extra entropy to expose +1 at 358 K: 4.10 k
Entropy deficit to hide -1 at 358 K: 2.38 k
Attempt rate 1e+13 1/s, tunnelling mass 0.2 m_e
Emission depth: -2 to -1 1.194 eV, 0 to +1 2.952 eV
log10 thermal time/s: -2 to -1 3.8, 0 to +1 28.6
Field 1.0 MV/cm: tunnelling exponent 39.8
log10 direct tunnelling time/s (no lattice relaxation), -2 to -1: 4.3
log10 of ten years in s: 8.5
Field polarisation for 10 angstrom^3: 3.5e-05 eV
ALL CHECKS PASSED
```
